# Constant Effective Diffusivity in Vacancy-Limited Frank–Turnbull Diffusion: a numerical check

```python
"""Frank-Turnbull diffusion A_i + V <-> A_s with vacancy-limited supply.

Result under test: if D_i*C_i >> D_V*C_V, the substitutional profile has the
constant diffusivity D_eff = D_V*C_V/(C_s + C_V), close to D_V*C_V/C_s when
C_V << C_s.  Here C_i, C_V, C_s are EQUILIBRIUM concentrations (cm^-3) of
foreign interstitials, vacancies and substitutional atoms; D_i, D_V are
diffusivities (cm^2/s).  The unknowns u, v, s are the actual concentrations
divided by these equilibrium values.  k_r is the dissociation rate (1/s),
kappa the rate (1/s) of bulk vacancy sources, r = D_V*C_V/(D_i*C_i).
The reference is the full kinetic problem: neither local equilibrium nor a
fixed interstitial concentration is imposed on it.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import erfc, erfcinv

MICRON = 1e-4  # cm
HALF_THICKNESS = 250 * MICRON
NODES = 300
TIMES = np.array([900.0, 3600.0])
BASE = dict(C_i=1e15, C_V=1e14, C_s=1e17, D_i=1e-6, D_V=1e-9,
            k_r=1.0, kappa=0.0)

# Smoothly stretched grid: fine at the surface, coarse at the midplane.
stretch = np.arcsinh(HALF_THICKNESS / MICRON)
x = MICRON * np.sinh(stretch * np.linspace(0, 1, NODES))
dx = np.diff(x)


def laplacian(f):
    """Second derivative; zero flux at midplane, surface value held."""
    slope = np.diff(f) / dx
    out = np.zeros_like(f)
    out[1:-1] = np.diff(slope) / (0.5 * (dx[1:] + dx[:-1]))
    out[-1] = -slope[-1] / (0.5 * dx[-1])
    return out


def simulate(**changes):
    """Return parameters and arrays u, v, s with shape (node, time)."""
    p = {**BASE, **changes}

    def rates(t, y):
        u, v, s = y[0::3], y[1::3], y[2::3]
        reaction = p["k_r"] * p["C_s"] * (u * v - s)
        dy = np.empty_like(y)
        dy[0::3] = p["D_i"] * laplacian(u) - reaction / p["C_i"]
        dy[1::3] = (p["D_V"] * laplacian(v) - reaction / p["C_V"]
                    + p["kappa"] * (1 - v))
        dy[2::3] = reaction / p["C_s"]
        dy[0] = dy[1] = 0.0  # surface keeps u = v = 1
        return dy

    start = np.zeros(3 * NODES)
    start[0] = 1.0
    start[1::3] = 1.0
    sol = solve_ivp(rates, (0, TIMES[-1]), start, method="LSODA",
                    t_eval=TIMES, rtol=1e-7, atol=1e-10, lband=3, uband=3)
    assert sol.success, sol.message
    return p, sol.y[0::3], sol.y[1::3], sol.y[2::3]


near = x <= 20 * MICRON  # contains the whole surface-fed profile


def matano(s, level, time):
    """Diffusivity at a level of s from profile shape alone (cm^2/s)."""
    xn, sn = x[near], s[near]
    curve = CubicSpline(xn, sn)
    pos = brentq(lambda z: float(curve(z)) - level, xn[0], xn[-1])
    deep = sn[-1]
    area = pos * (level - deep) + curve.integrate(pos, xn[-1])
    area -= deep * (xn[-1] - pos)
    return -float(area) / (2 * time * float(curve(pos, 1)))


def d_eff(p):
    return p["D_V"] * p["C_V"] / (p["C_s"] + p["C_V"])


def background(p):
    return p["C_V"] / (p["C_s"] + p["C_V"])


def value_at(f, depth_um):
    return float(np.interp(depth_um * MICRON, x, f))


# Main example
p, u, v, s = simulate()
D, s0 = d_eff(p), background(p)
P_V, P_i = p["D_V"] * p["C_V"], p["D_i"] * p["C_i"]
for key, unit in [("C_s", "cm^-3"), ("C_i", "cm^-3"), ("C_V", "cm^-3"),
                  ("D_i", "cm^2/s"), ("D_V", "cm^2/s"), ("k_r", "1/s")]:
    print(f"input {key} = {p[key]:.3e} {unit}")
print(f"wafer half-thickness = {HALF_THICKNESS / MICRON:.0f} um")
print(f"vacancy transport capacity D_V C_V = {P_V:.3e} 1/(cm s)")
print(f"interstitial capacity D_i C_i = {P_i:.3e} 1/(cm s)")
print(f"capacity ratio r = {P_V / P_i:.3e}")
print(f"D_V C_V/C_s = {P_V / p['C_s']:.5e} cm^2/s")
print(f"D_eff with vacancy storage = {D:.5e} cm^2/s")
reaction_length = np.sqrt(P_V / (p["k_r"] * p["C_s"])) / MICRON
print(f"reaction length = {reaction_length:.4f} um")

target = 1e16
print(f"target concentration for depth = {target:.1e} cm^-3")
for j, time in enumerate(TIMES):
    formula = s0 + (1 - s0) * erfc(x / (2 * np.sqrt(D * time)))
    error = np.max(np.abs(s[near, j] - formula[near]))
    assert error < 4e-3  # finite reaction rate and grid
    found = [matano(s[:, j], q, time) for q in (0.2, 0.5, 0.8)]
    assert np.allclose(found, D, rtol=0.015)
    print(f"t={time:.0f} s: 2 sqrt(D_eff t) = "
          f"{2 * np.sqrt(D * time) / MICRON:.4f} um")
    print(f"  kinetic D at s=0.2,0.5,0.8: "
          + ", ".join(f"{d:.4e}" for d in found) + " cm^2/s")
    print(f"  largest profile error in s = {error:.2e}")
    fraction = target / p["C_s"]
    depth = 2 * np.sqrt(D * time) * erfcinv((fraction - s0) / (1 - s0))
    curve = CubicSpline(x[near], s[near, j])
    depth_kin = brentq(lambda z: float(curve(z)) - fraction,
                       0, x[near][-1])
    assert abs(depth_kin / depth - 1) < 0.01
    print(f"  depth formula, kinetic = {depth / MICRON:.4f}, "
          f"{depth_kin / MICRON:.4f} um")
    dose = 2 * p["C_s"] * (1 - s0) * np.sqrt(D * time / np.pi)
    dose_kin = p["C_s"] * np.trapezoid(s[near, j] - s0, x[near]) \
        if hasattr(np, "trapezoid") else \
        p["C_s"] * np.trapz(s[near, j] - s0, x[near])
    assert abs(dose_kin / dose - 1) < 0.015
    print(f"  dose formula, kinetic = {dose:.4e}, {dose_kin:.4e} cm^-2")

deep_s = value_at(s[:, -1], 100)
assert abs(deep_s / s0 - 1) < 0.03
print(f"background s0 formula, kinetic at 100 um = {s0:.4e}, {deep_s:.4e}")
pin_error = np.max(np.abs(1 - u[near, -1]))
eq_error = np.max(np.abs(u[near, -1] * v[near, -1] - s[near, -1]))
assert pin_error < 1e-3 and eq_error < 2e-3
print(f"largest |1-u| within 20 um at 3600 s = {pin_error:.2e}")
print(f"largest |uv-s| within 20 um at 3600 s = {eq_error:.2e}")

# Which parameters control the diffusivity?
D_ref = matano(s[:, -1], 0.5, TIMES[-1])
for label, change, expected in [
        ("D_V doubled", dict(D_V=2 * BASE["D_V"]), 2.0),
        ("C_s doubled", dict(C_s=2 * BASE["C_s"]), 0.5),
        ("D_i tenfold", dict(D_i=10 * BASE["D_i"]), 1.0)]:
    result = simulate(**change)[3]
    ratio = matano(result[:, -1], 0.5, TIMES[-1]) / D_ref
    assert abs(ratio / expected - 1) < 0.015
    print(f"{label}: kinetic D changes by factor {ratio:.4f}")

# Large vacancy storage distinguishes C_s + C_V from C_s.
pb, ub, vb, sb = simulate(C_V=5e16, D_V=2e-12, C_i=1e17)
D_big = matano(sb[:, -1], 0.7, TIMES[-1])
assert abs(D_big / d_eff(pb) - 1) < 0.02
print(f"storage test C_V/C_s = {pb['C_V'] / pb['C_s']:.2f}: "
      f"kinetic D = {D_big:.4e} cm^2/s")
print(f"  with storage {d_eff(pb):.4e}, without "
      f"{pb['D_V'] * pb['C_V'] / pb['C_s']:.4e} cm^2/s")

# Finite capacity ratio, tiny mobile storage (a limiting mathematical case).
print("finite-r tests: C_i = C_V = 1.0e+11 cm^-3, D_V = 1.0e-06 cm^2/s")
for r in (0.1, 0.5, 10.0):
    pr, ur, vr, sr = simulate(C_i=1e11, C_V=1e11, D_V=1e-6, D_i=1e-6 / r)
    scale = pr["D_V"] * pr["C_V"] / pr["C_s"]
    levels = np.array([0.2, 0.5, 0.8])
    law = scale / np.sqrt((1 - r) ** 2 + 4 * r * levels)
    found = np.array([matano(sr[:, -1], q, TIMES[-1]) for q in levels])
    assert np.allclose(found, law, rtol=0.03)
    print(f"r={r:g}: kinetic D at s=0.2,0.5,0.8: "
          + ", ".join(f"{d:.3e}" for d in found) + " cm^2/s")
    print("  formula: " + ", ".join(f"{d:.3e}" for d in law) + " cm^2/s")
    if r == 0.5:
        left = 1 - value_at(ur[:, -1], 3)
        right = r * (1 - value_at(vr[:, -1], 3))
        assert abs(left - right) < 0.02
        print(f"  at 3 um: 1-u = {left:.4f}, r(1-v) = {right:.4f}")

# Without vacancy transport only grown-in vacancies can be filled.
s_blocked = value_at(simulate(D_V=0.0)[3][:, -1], 1)
s_supplied = value_at(s[:, -1], 1)
assert abs(s_blocked / s0 - 1) < 0.02 and s_supplied > 50 * s_blocked
print(f"s at 1 um, 3600 s: D_V=0 {s_blocked:.4e}, "
      f"normal D_V {s_supplied:.4e}")

# Bulk sources feed incorporation far beyond the surface-fed profile.
pk, uk, vk, sk = simulate(kappa=0.01)
s_source = value_at(sk[:, -1], 20)
s_law = 1 - (1 - s0) * np.exp(-pk["kappa"] * pk["C_V"] * TIMES[-1]
                             / (pk["C_s"] + pk["C_V"]))
assert abs(s_source / s_law - 1) < 0.03
print(f"bulk source kappa = {pk['kappa']:.3f} 1/s: s at 20 um, 3600 s")
print(f"  kinetic {s_source:.5f}, formula {s_law:.5f}")

print("success")
```

Printed output:

```
input C_s = 1.000e+17 cm^-3
input C_i = 1.000e+15 cm^-3
input C_V = 1.000e+14 cm^-3
input D_i = 1.000e-06 cm^2/s
input D_V = 1.000e-09 cm^2/s
input k_r = 1.000e+00 1/s
wafer half-thickness = 250 um
vacancy transport capacity D_V C_V = 1.000e+05 1/(cm s)
interstitial capacity D_i C_i = 1.000e+09 1/(cm s)
capacity ratio r = 1.000e-04
D_V C_V/C_s = 1.00000e-12 cm^2/s
D_eff with vacancy storage = 9.99001e-13 cm^2/s
reaction length = 0.0100 um
target concentration for depth = 1.0e+16 cm^-3
t=900 s: 2 sqrt(D_eff t) = 0.5997 um
  kinetic D at s=0.2,0.5,0.8: 1.0005e-12, 9.9839e-13, 9.9761e-13 cm^2/s
  largest profile error in s = 4.27e-04
  depth formula, kinetic = 0.6994, 0.6994 um
  dose formula, kinetic = 3.3801e+12, 3.3801e+12 cm^-2
t=3600 s: 2 sqrt(D_eff t) = 1.1994 um
  kinetic D at s=0.2,0.5,0.8: 9.9926e-13, 9.9877e-13, 9.9859e-13 cm^2/s
  largest profile error in s = 1.20e-04
  depth formula, kinetic = 1.3987, 1.3987 um
  dose formula, kinetic = 6.7601e+12, 6.7603e+12 cm^-2
background s0 formula, kinetic at 100 um = 9.9900e-04, 9.9932e-04
largest |1-u| within 20 um at 3600 s = 9.99e-05
largest |uv-s| within 20 um at 3600 s = 6.72e-05
D_V doubled: kinetic D changes by factor 1.9999
C_s doubled: kinetic D changes by factor 0.5003
D_i tenfold: kinetic D changes by factor 1.0000
storage test C_V/C_s = 0.50: kinetic D = 6.6643e-13 cm^2/s
  with storage 6.6667e-13, without 1.0000e-12 cm^2/s
finite-r tests: C_i = C_V = 1.0e+11 cm^-3, D_V = 1.0e-06 cm^2/s
r=0.1: kinetic D at s=0.2,0.5,0.8: 1.060e-12, 9.948e-13, 9.404e-13 cm^2/s
  formula: 1.060e-12, 9.950e-13, 9.407e-13 cm^2/s
r=0.5: kinetic D at s=0.2,0.5,0.8: 1.240e-12, 8.942e-13, 7.349e-13 cm^2/s
  formula: 1.240e-12, 8.944e-13, 7.352e-13 cm^2/s
  at 3 um: 1-u = 0.4961, r(1-v) = 0.4961
r=10: kinetic D at s=0.2,0.5,0.8: 1.062e-13, 9.952e-14, 9.404e-14 cm^2/s
  formula: 1.060e-13, 9.950e-14, 9.407e-14 cm^2/s
s at 1 um, 3600 s: D_V=0 9.9900e-04, normal D_V 2.3910e-01
bulk source kappa = 0.010 1/s: s at 20 um, 3600 s
  kinetic 0.03625, formula 0.03629
success
```
